# Why some excited atomic levels rise in a static electric field: test program

```python
"""Sign of the static polarizability and concavity of levels in a field.

Result under test (atomic units, H = H0 + F z):
  alpha_n = 2 sum_k |<k|z|n>|^2 / (E_k - E_n),  E_n(F) = E_n - alpha_n F^2/2 + ...
Lower levels k contribute negatively, so an excited level can rise in a field.
The lowest level of each block of fixed M is concave in F.

Model atom: one valence electron; in channel l the radial Hamiltonian is
  -1/2 d^2/dr^2 + L(L+1)/(2 r^2) - 1/r,  with a real number L for each l.
Its levels are -1/(2 nu^2), nu = L+1, L+2, ...
F: field, z: electron coordinate along the field, M: magnetic quantum number.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigvalsh, solve_banded
from scipy.special import eval_genlaguerre, gammaln, lpmv, roots_genlaguerre

N_RADIAL = 25      # radial functions per channel
DECAY = 0.4        # common exponential decay constant of the basis, 1/bohr
SCALE = 2 * DECAY  # x = SCALE * r


def polynomials(L, x):
    """Polynomial parts P and dP/dx of the orthonormal functions
    x^(L+1) exp(-x/2) P(x)."""
    k = np.arange(N_RADIAL)[:, None]
    norm = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + 2 * L + 3)))
    p = norm * eval_genlaguerre(k, 2 * L + 2, x)
    lower = eval_genlaguerre(np.maximum(k - 1, 0), 2 * L + 3, x)
    return p, np.where(k > 0, -norm * lower, 0.0)


def radial_hamiltonian(L):
    x, w = roots_genlaguerre(N_RADIAL + 8, 2 * L)
    p, dp = polynomials(L, x)
    slope = (L + 1) * p + x * (dp - p / 2)
    kinetic = (slope * w) @ slope.T + L * (L + 1) * (p * w) @ p.T
    return SCALE**2 / 2 * kinetic - SCALE * (p * w * x) @ p.T


def radial_dipole(La, Lb):
    x, w = roots_genlaguerre(N_RADIAL + 8, La + Lb + 3)
    return (polynomials(La, x)[0] * w) @ polynomials(Lb, x)[0].T / SCALE


def angular_factor(l, m):
    """<l m|cos(theta)|l+1 m> by quadrature."""
    c, w = np.polynomial.legendre.leggauss(12)
    a, b = lpmv(m, l, c), lpmv(m, l + 1, c)
    return np.sum(w * a * c * b) / np.sqrt(np.sum(w * a * a) * np.sum(w * b * b))


def block(L_values, m):
    """Matrices of H0 and z for fixed M = m."""
    ls = list(range(m, len(L_values)))
    size = len(ls) * N_RADIAL
    h0, z = np.zeros((size, size)), np.zeros((size, size))
    for i, l in enumerate(ls):
        here = slice(i * N_RADIAL, (i + 1) * N_RADIAL)
        h0[here, here] = radial_hamiltonian(L_values[l])
        if i + 1 < len(ls):
            up = slice((i + 1) * N_RADIAL, (i + 2) * N_RADIAL)
            d = angular_factor(l, m) * radial_dipole(L_values[l], L_values[l + 1])
            z[here, up], z[up, here] = d, d.T
    return (h0 + h0.T) / 2, z


def levels(matrices, field):
    return eigvalsh(matrices[0] + field * matrices[1])


def dressed(matrices, field):
    """Energies and z matrix in the eigenstates at the given field."""
    e, v = eigh(matrices[0] + field * matrices[1])
    return e, v.T @ matrices[1] @ v


def alpha_parts(matrices, n, field=0.0):
    """Sums over lower and over higher levels."""
    e, z = dressed(matrices, field)
    below = np.sum(2 * z[:n, n]**2 / (e[:n] - e[n]))
    above = np.sum(2 * z[n + 1:, n]**2 / (e[n + 1:] - e[n]))
    return below, above


def alpha_from_field(matrices, n, h=4e-5):
    """Polarizability from energies in the field, quartic term eliminated."""
    e0, e1, e2 = [levels(matrices, f)[n] for f in (0.0, h, 2 * h)]
    return -2 * (4 * (e1 - e0) / h**2 - (e2 - e0) / (4 * h**2)) / 3


def alpha_on_grid(L_s, nodes, L_p, step=0.01, r_max=100.0):
    """Polarizability of an s level from its first-order radial equation."""
    r = np.arange(1, int(r_max / step)) * step
    nu = L_s + 1 + nodes
    u = r**(L_s + 1) * np.exp(-r / nu) * eval_genlaguerre(nodes, 2 * L_s + 1, 2 * r / nu)
    u /= np.sqrt(np.sum(u * u) * step)
    bands = np.full((3, r.size), -0.5 / step**2)
    bands[1] = 1 / step**2 + L_p * (L_p + 1) / (2 * r**2) - 1 / r + 1 / (2 * nu**2)
    response = solve_banded((1, 1), bands, r * u)
    return 2 / 3 * np.sum(u * r * response) * step


# Hydrogen: known exact limits check the matrices and the sum over states
hydrogen = block([0.0, 1.0, 2.0, 3.0], 0)
alpha_h = sum(alpha_parts(hydrogen, 0))
assert abs(alpha_h - 4.5) < 1e-5
small = 1e-5
e_h = levels(hydrogen, small)
slope_h = (e_h[2] - e_h[1]) / (2 * small)
assert abs(slope_h - 3) < 1e-4

# Model atom
L_MODEL = [0.6, 1.5, 1.9, 3.0]
names = ["s(1.6)", "p(2.5)", "s(2.6)", "d(2.9)"]
nus = np.array([L_MODEL[0] + 1, L_MODEL[1] + 1, L_MODEL[0] + 2, L_MODEL[2] + 1])
atom0, atom1 = block(L_MODEL, 0), block(L_MODEL, 1)
energy, z_matrix = dressed(atom0, 0.0)
assert np.allclose(energy[:4], -1 / (2 * nus**2), atol=1e-8, rtol=0)

print("L for channels s, p, d, f:", L_MODEL)
print("M=0 levels: energy (hartree); alpha from lower, higher levels, total (a.u.)")
alphas, field_alphas = [], []
for n in range(4):
    below, above = alpha_parts(atom0, n)
    alphas.append(below + above)
    field_alphas.append(alpha_from_field(atom0, n))
    # tolerance: rounding of energies divided by the squared field
    assert abs(field_alphas[n] - alphas[n]) < 2e-4 * (abs(below) + above)
    print(f"  {names[n]}: {energy[n]:.6f}; {below:.2f}, {above:.2f}, {alphas[n]:.2f}")
assert alphas[0] > 0 and alphas[1] > 0 and alphas[2] < 0

# Independent solution on a radial grid (tolerance: grid step)
grid_ground = alpha_on_grid(L_MODEL[0], 0, L_MODEL[1])
grid_excited = alpha_on_grid(L_MODEL[0], 1, L_MODEL[1])
assert abs(grid_ground / alphas[0] - 1) < 1e-3
assert abs(grid_excited / alphas[2] - 1) < 1e-3
print(f"alpha from radial grid, s(1.6): {grid_ground:.2f} a.u.")
print(f"alpha from radial grid, s(2.6): {grid_excited:.1f} a.u.")

# Lowest level of the |M| = 1 block
below1, above1 = alpha_parts(atom1, 0)
alpha_p1 = below1 + above1
assert abs(alpha_from_field(atom1, 0) / alpha_p1 - 1) < 2e-4
print(f"alpha of p(2.5), |M|=1: {alpha_p1:.2f} a.u.")

# The close pair p(2.5), s(2.6), compared with the two-level formula
gap, coupling = energy[2] - energy[1], abs(z_matrix[1, 2])
print(f"gap s(2.6) - p(2.5): {gap:.6f} hartree")
print(f"|<p(2.5)|z|s(2.6)>|: {coupling:.4f} bohr")
pair = np.array([[energy[1], 1e-4 * coupling], [1e-4 * coupling, energy[2]]])
root = np.sqrt(gap**2 / 4 + (1e-4 * coupling)**2)
middle = (energy[1] + energy[2]) / 2
assert np.allclose(eigvalsh(pair), [middle - root, middle + root], atol=1e-13, rtol=0)

# Control: move the p channel so that its lowest level lies above s(2.6)
control = block([0.6, 1.7, 1.9, 3.0], 0)
assert abs(levels(control, 0.0)[1] - energy[2]) < 1e-8
alpha_control = alpha_from_field(control, 1)
assert alpha_control > 0
print(f"control, lowest p at nu=2.7: alpha of s(2.6) = {alpha_control:.1f} a.u.")

# Sum over the lowest three levels: only couplings across the boundary remain
K = 3
crossing = np.sum(2 * z_matrix[:K, K:]**2 / (energy[None, K:] - energy[:K, None]))
assert abs(sum(field_alphas[:K]) / crossing - 1) < 1e-3
print(f"sum of alpha over lowest three M=0 levels: {crossing:.2f} a.u.")

# First and second derivatives at nonzero field against finite differences
f0, df = 2e-4, 1e-5
em, ec, ep = [levels(atom0, f) for f in (f0 - df, f0, f0 + df)]
z_dressed = dressed(atom0, f0)[1]
for n in (0, 2):
    slope = (ep[n] - em[n]) / (2 * df)
    curvature = (ep[n] - 2 * ec[n] + em[n]) / df**2
    assert abs(slope / z_dressed[n, n] - 1) < 1e-3
    assert abs(-curvature / sum(alpha_parts(atom0, n, f0)) - 1) < 1e-3

# Curvature over a range of fields
fields = np.linspace(-3e-4, 3e-4, 13)
scan0 = np.array([levels(atom0, f)[:3] for f in fields])
scan1 = np.array([levels(atom1, f)[0] for f in fields])
step2 = (fields[1] - fields[0])**2
curv_ground = np.diff(scan0[:, 0], 2) / step2
curv_excited = np.diff(scan0[:, 2], 2) / step2
curv_p1 = np.diff(scan1, 2) / step2
assert np.all(curv_ground < 0) and np.all(curv_p1 < 0)
assert np.all(np.diff(scan0.sum(axis=1), 2) < 0)
assert np.all(curv_excited > 0)
print(f"curvature d2E/dF2 (a.u.), range of second differences of energies at |F| up to {fields[-1]:.1e} a.u.:")
for label, c in (("s(1.6)", curv_ground), ("p(2.5), |M|=1", curv_p1),
                 ("s(2.6)", curv_excited)):
    print(f"  {label}: {c.min():.2f} to {c.max():.2f}")

# Shifts in a definite field
field = 1e-4
barrier_field = energy[2]**2 / 4
r = np.linspace(1, 200, 200001)
assert abs(np.max(-1 / r - barrier_field * r) - energy[2]) < 1e-6
assert field < barrier_field / 5
to_cm = physical_constants["hartree-inverse meter relationship"][0] / 100
shifts = levels(atom0, field)[:3] - energy[:3]
print(f"field: {field:.1e} a.u.")
print(f"over-the-barrier field of s(2.6): {barrier_field:.3e} a.u.")
print("shift: diagonalization, -alpha F^2/2 (hartree); diagonalization (cm^-1)")
for n in range(3):
    quadratic = -alphas[n] * field**2 / 2
    assert abs(shifts[n] / quadratic - 1) < 0.02  # quartic term remains
    print(f"  {names[n]}: {shifts[n]:.4e}, {quadratic:.4e}; {shifts[n] * to_cm:.4f}")
assert shifts[0] < 0 and shifts[1] < 0 and shifts[2] > 0
print(f"hydrogen 1s alpha: {alpha_h:.5f} a.u.")
print(f"hydrogen n=2, M=0 linear shift / F: +/- {slope_h:.5f} a.u.")
print("OK")
```

Running it gives:

```
L for channels s, p, d, f: [0.6, 1.5, 1.9, 3.0]
M=0 levels: energy (hartree); alpha from lower, higher levels, total (a.u.)
  s(1.6): -0.195312; 0.00, 73.73, 73.73
  p(2.5): -0.080000; -62.41, 7716.08, 7653.68
  s(2.6): -0.073964; -6012.40, 962.08, -5050.32
  d(2.9): -0.059453; -1696.93, 3107.63, 1410.69
alpha from radial grid, s(1.6): 73.73 a.u.
alpha from radial grid, s(2.6): -5050.3 a.u.
alpha of p(2.5), |M|=1: 1273.60 a.u.
gap s(2.6) - p(2.5): 0.006036 hartree
|<p(2.5)|z|s(2.6)>|: 4.2596 bohr
control, lowest p at nu=2.7: alpha of s(2.6) = 9557.7 a.u.
sum of alpha over lowest three M=0 levels: 2677.08 a.u.
curvature d2E/dF2 (a.u.), range of second differences of energies at |F| up to 3.0e-04 a.u.:
  s(1.6): -73.76 to -73.73
  p(2.5), |M|=1: -1275.46 to -1273.61
  s(2.6): 3923.98 to 5041.63
field: 1.0e-04 a.u.
over-the-barrier field of s(2.6): 1.368e-03 a.u.
shift: diagonalization, -alpha F^2/2 (hartree); diagonalization (cm^-1)
  s(1.6): -3.6867e-07, -3.6866e-07; -0.0809
  p(2.5): -3.8099e-05, -3.8268e-05; -8.3617
  s(2.6): 2.5079e-05, 2.5252e-05; 5.5042
hydrogen 1s alpha: 4.50000 a.u.
hydrogen n=2, M=0 linear shift / F: +/- 3.00000 a.u.
OK
```
